# Stress-driven instability of a dissolving surface

## 1. Premises and conventions

**Geometry.** The solid fills $y<h(x,t)$ and the electrolyte lies above it. The axis $x$ runs across the ripples, $y$ points out of the solid, and the third axis $r$ runs along the ridges. Nothing varies along $r$. The height $y=0$ is the current mean level of the surface.

**Solid.**

- It is isotropic and linearly elastic, with Young modulus $E$ and Poisson ratio $\nu$. Strains are small. Tensile stress is positive.
- Elastic strain is measured from the unstressed solid. The substrate holds the in-plane strain of the layer fixed.
- With a flat surface the stress across the ripples is uniform, $\sigma_{xx}=s$, and $\sigma_{yy}=\sigma_{xy}=0$.
- The elastic strain along the ridges, $e_r$, is uniform and stays fixed when the surface ripples.
- The layer is thick compared with $1/k$, where $k$ is the ripple wavenumber, so it is treated as a half-space.

**Surface.** The surface energy $\gamma$ per unit area is constant, independent of orientation and strain. Surface stress is neglected, so the surface exerts no force on the bulk. The electrolyte pressure is the zero of stress, so the surface is traction-free.

**Electrochemistry.**

- The reaction is $\mathrm{M}\rightleftharpoons \mathrm{M}^{z+}+z\,e^-$. Anodic current density $i$ is positive.
- Temperature, ion activity and electrolyte potential are uniform along the surface.
- Kinetics are linear: $i=g(\varphi-\varphi_{\rm rev})$, where $\varphi$ is the electrode potential, $\varphi_{\rm rev}$ the local reversible potential and $g$ a uniform interface conductance per area.

**Small slopes.** The ripple is $h=a\cos kx$ with $ak\ll1$. Rates are kept to first order in $a$.

## 2. Chemical potential of the surface

Let the height change by $\delta h(x)$. Per unit length along the ridges, the elastic energy is
$$U=\int dx\int^{h}w\,dy ,$$
with $w$ the strain energy per volume. Its variation has two parts:
$$\delta U=\int w(x,h)\,\delta h\,dx+\iint \sigma_{ij}\,\partial_j\delta u_i\,dx\,dy .$$
The first part is the energy of the material added or removed. The second comes from the readjusted displacement $\delta u$. Mechanical equilibrium, $\partial_j\sigma_{ij}=0$, turns it into the work of boundary tractions. That work is zero at the free surface, where the traction vanishes. It is zero at the held base, where $\delta u=0$, and it cancels between the two sides of a period. So the second part vanishes.

The surface energy is $\gamma\int\sqrt{1+h'^2}\,dx$. Integration by parts gives its variation:
$$\gamma\int\frac{h'\,\delta h'}{\sqrt{1+h'^2}}\,dx=\gamma\int\kappa\,\delta h\,dx,\qquad \kappa=-\frac{h''}{(1+h'^2)^{3/2}} .$$
The curvature $\kappa$ is positive on a crest.

The added volume is $\int\delta h\,dx$. With molar volume $V_m$, the chemical potential relative to a flat, unstressed surface is therefore
$$\boxed{\;\Delta\mu=V_m\,(w+\gamma\kappa)\;}$$

## 3. Strain energy at a free surface

Let $\sigma_t$ be the stress along the surface and across the ridges. The normal stress is zero. Hooke's law for the two remaining directions reads
$$\sigma_r=E e_r+\nu\sigma_t,\qquad e_t=\frac{\sigma_t-\nu\sigma_r}{E}=\frac{(1-\nu^2)\sigma_t}{E}-\nu e_r .$$
Insert both into $w=\tfrac12(\sigma_t e_t+\sigma_r e_r)$. The terms in $\nu\sigma_t e_r$ cancel:
$$w=\frac{(1-\nu^2)\sigma_t^2}{2E}+\frac{E e_r^2}{2}.$$

Two flat cases follow.

- **Plane strain, $e_r=0$:** $w=(1-\nu^2)s^2/(2E)$.
- **Equal biaxial misfit:** here $\sigma_r=\sigma_t=s$ and $e_r=(1-\nu)s/E$, so
$$w=\frac{(1-\nu)s^2}{2E}\,\bigl[(1+\nu)+(1-\nu)\bigr]=\frac{(1-\nu)s^2}{E}.$$

The two cases differ by the constant $Ee_r^2/2$. This constant shifts the potential of the whole surface, but it does not vary between crest and trough. The stability result below therefore holds for both cases.

## 4. Shift of the reversible potential

At equilibrium the chemical potential of the metal equals the sum for its ion and electrons:
$$\mu_{\rm M}=\tilde\mu_{\rm ion}+z\tilde\mu_e .$$
The electrode potential is defined by $\tilde\mu_e=\tilde\mu_{e,\rm ref}-F\varphi$, with $F$ the Faraday constant. Hence
$$zF\varphi_{\rm rev}=\tilde\mu_{\rm ion}+z\tilde\mu_{e,\rm ref}-\mu_{\rm M}.$$
The first two terms on the right are fixed by the premises, so
$$\Delta\varphi_{\rm rev}=-\frac{\Delta\mu}{zF}=-\frac{V_m(w+\gamma\kappa)}{zF}.$$
For a flat surface this is $-V_mw/(zF)$. Since $w$ is quadratic in stress, tension and compression both lower the reversible potential.

## 5. Stress on a rippled surface

Write the stress as the flat state plus a correction $\sigma^{(1)}$ of order $a$. The surface normal is proportional to $(-h',1)$. To first order, zero traction requires
$$\sigma^{(1)}_{xy}(x,0)=s\,h'=-sak\sin kx,\qquad \sigma^{(1)}_{yy}(x,0)=0 .$$

Equilibrium holds identically if the correction comes from an Airy function $\chi$:
$$\sigma^{(1)}_{xx}=\chi_{yy},\qquad \sigma^{(1)}_{yy}=\chi_{xx},\qquad \sigma^{(1)}_{xy}=-\chi_{xy}.$$
Compatibility of plane strain without body forces requires $\nabla^4\chi=0$. Solutions proportional to $\cos kx$, like the ripple, and decaying into the solid have the form
$$\chi=(B+Ay)\,e^{ky}\cos kx .$$

The condition on $\sigma^{(1)}_{yy}$ gives $-k^2B\cos kx=0$, so $B=0$. The shear is then
$$\sigma^{(1)}_{xy}=kA(1+ky)e^{ky}\sin kx ,$$
and its surface value fixes $A=-sa$. The complete correction is
$$\sigma^{(1)}_{xx}=-sak(2+ky)e^{ky}\cos kx,$$
$$\sigma^{(1)}_{yy}=sak\,(ky)\,e^{ky}\cos kx,$$
$$\sigma^{(1)}_{xy}=-sak(1+ky)e^{ky}\sin kx .$$

Rotating from the $x$ axis to the surface tangent changes the tangential stress at order $a^2$. To first order,
$$\boxed{\;\sigma_t=s\,(1-2ak\cos kx)\;}$$
The magnitude of the stress falls at crests and rises at troughs.

Insert $\sigma_t$ into the energy of Section 3 and keep the first-order term:
$$\delta w=\frac{(1-\nu^2)s}{E}\,(\sigma_t-s)=-\frac{2(1-\nu^2)s^2k}{E}\,a\cos kx .$$
The curvature is $\kappa=k^2a\cos kx$ to the same order. The variation of chemical potential along the surface is
$$\delta\mu=V_m\left[\gamma k^2-\frac{2(1-\nu^2)s^2k}{E}\right]a\cos kx .$$
Surface energy raises $\mu$ at crests. Elastic energy raises it at troughs.

## 6. Check by total energy

The same balance follows from the energy of the whole body, without the chemical potential. Angle brackets denote averages over a period, and energies are per unit projected area.

**Surface displacement.** At the surface $\sigma^{(1)}_{yy}=0$ and the ridge strain is unchanged, so $\partial_xu_x=(1-\nu^2)\sigma^{(1)}_{xx}/E$. Integration over $x$ gives
$$u_x=-\frac{2(1-\nu^2)sa}{E}\sin kx,\qquad \langle h'u_x\rangle=\frac{(1-\nu^2)sa^2k}{E}.$$

**Energy of the correction itself.** For a linear elastic body this is half the work of its surface traction:
$$\tfrac12\langle\sigma^{(1)}_{xy}u_x\rangle=\tfrac12 s\langle h'u_x\rangle .$$

**Cross term.** The uniform stress acting on the added strain gives $s\iint\partial_xu_x\,dx\,dy$. By the divergence theorem its average is $-s\langle h'u_x\rangle$.

The uniform energy density contributes nothing, because $\langle h\rangle=0$. The elastic sum is $-\tfrac12s\langle h'u_x\rangle$. The extra surface area costs $\gamma\langle h'^2\rangle/2=\gamma a^2k^2/4$. To second order in $a$,
$$\Delta G=\frac{a^2}{4}\left[\gamma k^2-\frac{2(1-\nu^2)s^2k}{E}\right].$$
The bracket is the one found in $\delta\mu$. A ripple lowers the energy when the bracket is negative.

## 7. Growth rate under linear kinetics

Let $\varphi_f$ be the reversible potential of the flat stressed surface, and $\eta=\varphi-\varphi_f>0$ the applied overpotential. Locally $\varphi_{\rm rev}=\varphi_f-\delta\mu/(zF)$, so
$$i=g\left(\eta+\frac{\delta\mu}{zF}\right).$$
Faraday's law gives a normal recession speed $V_mi/(zF)$. The height at fixed $x$ obeys
$$\frac{\partial h}{\partial t}=-\frac{V_m i}{zF}\sqrt{1+h'^2},$$
where $h$ is measured here from a fixed level. The root differs from 1 at order $a^2$.

The zeroth-order part is the uniform recession
$$v_0=\frac{V_mg\eta}{zF}.$$
It translates the surface. The half-space and its uniform stress look the same from the new mean level, so the stress solution still applies. The first-order part gives
$$\frac{da}{dt}=\omega(k)\,a,\qquad
\boxed{\;\omega(k)=L\left[\frac{2(1-\nu^2)s^2}{E}\,k-\gamma k^2\right]\;},\qquad L=\frac{V_m^2g}{(zF)^2}.$$

The overpotential does not enter $\omega$. The surface loses material at every point as long as $|\omega|a<v_0$.

The equation is linear in $a$. Each Fourier component of a small roughness therefore evolves independently, as $a(t)=a(0)e^{\omega t}$.

## 8. Critical and fastest wavelengths

Besides $k=0$, the rate vanishes at
$$k_c=\frac{2(1-\nu^2)s^2}{\gamma E},\qquad
\boxed{\;\lambda_c=\frac{2\pi}{k_c}=\frac{\pi\gamma E}{(1-\nu^2)s^2}\;}$$
In terms of $k_c$,
$$\omega=L\gamma k(k_c-k).$$
Ripples longer than $\lambda_c$ grow and shorter ones decay.

Setting $d\omega/dk=L\gamma(k_c-2k)=0$ gives the fastest mode. It is a maximum because the second derivative, $-2L\gamma$, is negative:
$$k_m=\frac{k_c}{2},\qquad \lambda_m=2\lambda_c,\qquad
\omega_m=\frac{L\gamma k_c^2}{4}=\frac{L(1-\nu^2)^2s^4}{\gamma E^2}.$$
With all else fixed, doubling $s$ divides $\lambda_c$ by 4 and multiplies $\omega_m$ by 16.

**Depth dissolved per e-fold.** While the fastest mode grows by a factor $e$, the mean surface recedes by
$$d_e=\frac{v_0}{\omega_m}=\frac{4zF\eta}{V_m\gamma k_c^2}.$$
The conductance $g$ has cancelled. It sets how long the growth takes, but not how much metal is dissolved meanwhile. After a mean depth $D$ is removed, the fastest mode has amplitude $a=a_0e^{D/d_e}$. For this mode, the condition for loss of material everywhere becomes $a<d_e$.

**Misfit form.** For equal biaxial elastic strain $e$, $s=Ee/(1-\nu)$. Substitution gives
$$\lambda_c=\frac{\pi\gamma(1-\nu)}{(1+\nu)Ee^2}.$$

## 9. Illustration: a misfit-strained silver contact layer

A silver contact layer is held on a foreign semiconductor substrate. The model layer is isotropic, with moduli averaged from the cubic constants of silver.

**Moduli.** The compiled room-temperature values (D. N. Blaschke) are $C_{11}=$ 123.99 GPa, $C_{12}=$ 93.67 GPa and $C_{44}=$ 46.12 GPa. Averaging the stiffness tensor over all orientations preserves its two full contractions. Matching them to an isotropic solid with bulk modulus $\beta$ and shear modulus $G$ gives
$$9\beta=3C_{11}+6C_{12},\qquad 3\beta+10G=3C_{11}+6C_{44}.$$
Hence
$$\beta=\frac{C_{11}+2C_{12}}{3},\qquad G=\frac{C_{11}-C_{12}+3C_{44}}{5}.$$
The values are $\beta=$ 104 GPa and $G=$ 33.7 GPa. With
$$E=\frac{9\beta G}{3\beta+G},\qquad \nu=\frac{3\beta-2G}{2(3\beta+G)},$$
the model has $E=$ 91.3 GPa and $\nu=$ 0.353.

**Assumed parameters.**

- equal biaxial elastic strain $e=$ 0.5 %, tensile
- surface energy $\gamma=$ 1 J/m²
- molar volume $V_m=$ 10 cm³/mol
- charge number $z=$ 1
- exchange current density $i_0=$ 10 A/m²
- initial layer thickness $H=$ 2000 nm
- initial ripple amplitude $a_0=$ 1 nm at the fastest wavelength

The given conditions are $T=$ 298 K, $\eta=$ 0.5 mV and a mean dissolved depth $D=$ 400 nm.

**Stress and potential.** The stress is $s=Ee/(1-\nu)=$ 0.706 GPa. The biaxial energy density is $w=(1-\nu)s^2/E=$ 3.53 × 10⁶ J/m³. It shifts the reversible potential of the flat layer by
$$\Delta\varphi_{\rm rev}=-\frac{V_mw}{zF},$$
which is −0.366 mV.

**Wavelengths.** The critical wavelength is $\lambda_c=$ 658 nm. The fastest ripple has $\lambda_m=$ 1320 nm.

**Kinetics.** Take the Butler–Volmer law with transfer coefficient $\alpha$:
$$i=i_0\left[e^{\alpha zF\eta/RT}-e^{-(1-\alpha)zF\eta/RT}\right].$$
Its slope at $\eta=0$ is $g=zFi_0/(RT)$, independent of $\alpha$. Here $g=$ 389 A/(V m²), and $zF\eta/(RT)=$ 0.0195 is small, as the linear law requires. The fastest mode has $1/\omega_m=$ 1.05 × 10⁴ s, and the mean surface recedes at $v_0=$ 0.0202 nm/s.

**Outcome.** The depth per e-fold is $d_e=$ 211 nm. Removing the depth $D$ takes 1.98 × 10⁴ s and raises the amplitude from 1 nm to 6.64 nm. The final slope parameter is $ak_m=$ 0.0317, so the small-slope premise holds throughout. The amplitude also stays below $d_e$, so every point of the surface keeps dissolving.

**Thickness.** The remaining layer has thickness $H'=H-D$, with $k_mH'=$ 7.64. At depth $H'$, each stress component of Section 5 is at most $sak_m\,(k_mH')e^{-k_mH'}$ in magnitude, since $k_mH'>1$. Relative to the surface amplitude $2sak_m$ this is at most 0.0018. The half-space stress correction has thus decayed to a small fraction before it reaches the substrate.